**Charge above a dielectric slab: far law, crossover and neglected effects**

The program tests the energy $W=-q^2d(\varepsilon^2-1)/(16\varepsilon z^2)$ of a static charge $q$ at height $z\gg\varepsilon d$ above a free-standing slab of thickness $d$ and permittivity $\varepsilon$. It solves the electrostatic differential equation with finite elements, without using the reflection formula, and asserts agreement with the full energy integral for three cases. It also asserts that the work against the image forces equals the integral, and that the far law and its first correction hold for $\varepsilon=2$, 7 and 30. Real-space quadrature over a polarizable sheet must give the same far law. Further assertions cover the half-space law close to the slab, the nearly metallic energy of a thin slab with very large permittivity, and the induced charge on an infinitely thin grounded frame with a circular hole. For an ion 350 nm above a 5 nm membrane with $\varepsilon=7$, the output shows a full energy of $-24.0$ micro-eV, against $-25.2$ from the far law and $-771$ from the half-space law. It also shows that thermal energy, leakage or a single stray charge can far exceed this attraction.

## Numerical verification

```python
"""
Attraction of a static point charge q to a free-standing dielectric slab.
Result under test (Gaussian units), valid for z >> eps*d:
    W = -q^2 d (eps^2 - 1) / (16 eps z^2)
z: height above the upper face, d: slab thickness, eps: permittivity,
W: interaction energy, zero at infinite height. Vacuum on both sides.
Functions below return W/q^2, an inverse length; the example multiplies
by e^2/(4 pi eps0) in eV nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import ellipkm1


def contrast(eps):
    return (eps - 1) / (eps + 1)


def reflection(k, d, eps):
    b = contrast(eps)
    return b * (-np.expm1(-2*k*d)) / (1 - b**2*np.exp(-2*k*d))


def energy_full(z, d, eps):
    """Full energy by quadrature over t = 2 k z."""
    edges = [0, 1e-4, 1e-2, 1, 60]
    total = 0.0
    for lo, hi in zip(edges[:-1], edges[1:]):
        total += quad(lambda t: reflection(t/(2*z), d, eps)*np.exp(-t),
                      lo, hi, epsabs=1e-15, epsrel=1e-10, limit=200)[0]
    return -total / (4*z)


def energy_far(z, d, eps):
    return -d * (eps**2 - 1) / (16*eps*z**2)


def energy_half_space(z, eps):
    return -contrast(eps) / (4*z)


def next_order(eps):
    """Coefficient c in W = W_far * (1 - c d/z + ...)."""
    return (eps**2 + 1) / (2*eps)


def potential_fem(k, z, d, eps, cells_per_d):
    """Potential at a unit charge from linear elements on [-d, z]."""
    h = d / cells_per_d
    n_cells = cells_per_d + int(round(z/h))
    eps_cell = np.ones(n_cells)
    eps_cell[:cells_per_d] = eps
    diag = np.zeros(n_cells + 1)
    local = eps_cell * (1/h + k**2*h/2)
    diag[:-1] += local
    diag[1:] += local
    diag[0] += k       # decaying vacuum solution below the slab
    diag[-1] += k      # decaying vacuum solution above the charge
    bands = np.zeros((3, n_cells + 1))
    bands[0, 1:] = -eps_cell/h
    bands[1] = diag
    bands[2, :-1] = -eps_cell/h
    source = np.zeros(n_cells + 1)
    source[-1] = 4*np.pi
    return solve_banded((1, 1), bands, source)[-1]


def energy_fem(z, d, eps, cells_per_d):
    """Energy from the differential equation, no reflection formula."""
    x, w = np.polynomial.legendre.leggauss(24)
    t, w = 15*(x + 1), 15*w
    total = 0.0
    for ti, wi in zip(t, w):
        k = ti/(2*z)
        induced = (potential_fem(k, z, d, eps, cells_per_d)
                   - potential_fem(k, z, d, 1.0, cells_per_d))
        total += wi/(2*z) * k/(2*np.pi) * induced
    return total/2


# ---- differential equation against the full integral
for eps_t, z_t in ((7.0, 2.0), (3.0, 5.0), (7.0, 70.0)):
    direct = energy_fem(z_t, 1.0, eps_t, 40)
    # tolerance: second-order mesh error of the elements
    assert abs(direct/energy_full(z_t, 1.0, eps_t) - 1) < 1e-3


# ---- work against the image forces equals half of q*phi_induced
def image_force(z, d, eps):
    b = contrast(eps)
    n = np.arange(1, 101)
    series = np.sum(b**(2*n - 2)/(2*z + 2*n*d)**2)
    return b/(2*z)**2 - b*(1 - b**2)*series


work = quad(lambda s: image_force(s, 1.0, 7.0), 3.0, np.inf,
            epsabs=1e-12, epsrel=1e-9, limit=200)[0]
assert abs(-work/energy_full(3.0, 1.0, 7.0) - 1) < 1e-6

# ---- far law and its first correction, several permittivities
for eps_t in (2.0, 7.0, 30.0):
    z_t = 1000*eps_t
    ratio = energy_full(z_t, 1.0, eps_t)/energy_far(z_t, 1.0, eps_t)
    assert abs(ratio - 1) < 2e-3
    assert abs((1 - ratio)*z_t/next_order(eps_t) - 1) < 5e-3


# ---- polarizable-sheet picture, real-space quadrature at z = 1
in_plane = quad(lambda r: 2*np.pi*r*r**2/(r*r + 1)**3, 0, np.inf)[0]
normal = quad(lambda r: 2*np.pi*r/(r*r + 1)**3, 0, np.inf)[0]
assert abs(in_plane - np.pi/2) < 1e-8 and abs(normal - np.pi/2) < 1e-8


def sheet_parts(z, d, eps):
    alpha_par = (eps - 1)*d/(4*np.pi)
    alpha_perp = (1 - 1/eps)*d/(4*np.pi)
    return -alpha_par*in_plane/(2*z*z), -alpha_perp*normal/(2*z*z)


for eps_t in (2.0, 7.0, 30.0):
    z_t = 1000*eps_t
    sheet = sum(sheet_parts(z_t, 1.0, eps_t))
    assert abs(sheet/energy_far(z_t, 1.0, eps_t) - 1) < 1e-7
    assert abs(sheet/energy_full(z_t, 1.0, eps_t) - 1) < 2e-3

# ---- half-space law close to the slab
assert abs(energy_full(1e-3, 1.0, 7.0)/energy_half_space(1e-3, 7.0) - 1) < 2e-3

# ---- thin slab of huge permittivity: z >> d alone is not enough
eps_big, z_big = 1e4, 20.0
metal_ratio = energy_full(z_big, 1.0, eps_big)*(-4*z_big)
far_ratio = energy_far(z_big, 1.0, eps_big)/energy_full(z_big, 1.0, eps_big)
assert 0.95 < metal_ratio < 1.0 and far_ratio > 50


# ---- frame: grounded plane with a hole of radius 1, unit charge at centre
# induced charge per d(theta) and d(azimuth) is -1/pi^2, rho = 1/cos(theta)
def plane_potential(rho0):
    def f(theta):
        rho = 1/np.cos(theta)
        p = ((rho - rho0)/(rho + rho0))**2
        return 4*ellipkm1(p)/(rho + rho0)/np.pi**2
    th0 = np.arccos(1/rho0)
    return -(quad(f, 0, th0, limit=200)[0]
             + quad(f, th0, np.pi/2, limit=200)[0])


for rho0 in (1.2, 1.5, 4.0):
    assert abs(plane_potential(rho0)*rho0 + 1) < 1e-6


def axis_potential(h):
    return -2/np.pi*quad(lambda th: np.cos(th)/np.sqrt(1 + (h*np.cos(th))**2),
                         0, np.pi/2, epsabs=1e-13, epsrel=1e-12)[0]


assert abs(axis_potential(0.0) + 2/np.pi) < 1e-10
curvature = 2*(axis_potential(0.01) - axis_potential(0.0))/0.01**2
assert abs(curvature/(4/(3*np.pi)) - 1) < 1e-3

# ---- worked example: ion above a thin silicon nitride membrane
d_nm, eps_m, z_nm = 5.0, 7.0, 350.0        # rough typical membrane
eps_optical = 4.0                          # rough electronic part
resistivity_ohm_cm = 1e14                  # rough
breakdown_MV_cm = 10.0                     # rough
hole_radius_um = 50.0
temperature = 300.0
coulomb = const.e/(4*np.pi*const.epsilon_0)*1e9   # eV nm
kT = const.k*temperature/const.e                 # eV

w_far = coulomb*energy_far(z_nm, d_nm, eps_m)
w_full = coulomb*energy_full(z_nm, d_nm, eps_m)
w_half = coulomb*energy_half_space(z_nm, eps_m)
correction = next_order(eps_m)*d_nm/z_nm
fem_coarse = coulomb*energy_fem(z_nm, d_nm, eps_m, 20)
fem_fine = coulomb*energy_fem(z_nm, d_nm, eps_m, 40)
assert abs(fem_fine/w_full - 1) < 1e-3
assert abs(w_full/w_far - (1 - correction)) < 2*correction**2
part_par, part_perp = sheet_parts(z_nm, d_nm, eps_m)
share = part_par/(part_par + part_perp)
assert abs(share - eps_m/(eps_m + 1)) < 1e-7
z_thermal = brentq(lambda s: -coulomb*energy_full(s, d_nm, eps_m) - kT, 0.5, 100)
w_optical = coulomb*energy_far(z_nm, d_nm, eps_optical)
relax_time = eps_m*const.epsilon_0*resistivity_ohm_cm*1e-2
field_MV_cm = coulomb/z_nm**2*10
a_nm = hole_radius_um*1e3
frame_shift = coulomb*axis_potential(0.0)/(2*a_nm)
frame_force = coulomb*curvature*z_nm/a_nm**3
slab_force = -2*w_far/z_nm

print(f"Coulomb constant e^2/(4 pi eps0): {coulomb:.5f} eV nm")
print(f"membrane thickness d: {d_nm:.1f} nm (rough)")
print(f"membrane permittivity eps: {eps_m:.1f} (rough)")
print(f"contrast b: {contrast(eps_m):.4f}")
print(f"eps*d: {eps_m*d_nm:.1f} nm; ion height z: {z_nm:.1f} nm")
print(f"factor (eps^2-1)/(16 eps): {(eps_m**2-1)/(16*eps_m):.5f}")
print(f"far-law energy: {w_far*1e6:.3f} micro-eV")
print(f"full energy: {w_full*1e6:.3f} micro-eV")
print(f"half-space law at same height: {w_half*1e6:.1f} micro-eV")
print(f"half-space law / full energy: {w_half/w_full:.1f}")
print(f"first correction c*d/z: {100*correction:.2f} percent")
print(f"far law with first correction: {w_far*(1-correction)*1e6:.3f} micro-eV")
print(f"far law overshoot of full energy: {100*(w_far/w_full-1):.2f} percent")
print(f"in-plane share of far-law energy: {100*share:.1f} percent")
print(f"far-law attractive force: {slab_force*1e6:.4f} micro-eV/nm")
print(f"finite-element energy, 40 cells per d: {fem_fine*1e6:.3f} micro-eV")
print(f"shift from 20 to 40 cells: {100*abs(fem_fine/fem_coarse-1):.1e} percent")
print("table: z/nm, full/meV, far law/meV, half-space/meV, exponent")
for s in (0.5, 5.0, 35.0, 350.0, 3500.0):
    up, down = (energy_full(s*f, d_nm, eps_m) for f in (1.01, 1/1.01))
    exponent = -np.log(up/down)/(2*np.log(1.01))
    vals = [1e3*coulomb*v for v in (energy_full(s, d_nm, eps_m),
            energy_far(s, d_nm, eps_m), energy_half_space(s, eps_m))]
    print(f"  {s:7.1f} {vals[0]:.4e} {vals[1]:.4e} {vals[2]:.4e} {exponent:.3f}")
print(f"test slab eps {eps_big:.0f}, z/d {z_big:.0f}: full/metal {metal_ratio:.3f}")
print(f"same test slab: far law / full energy {far_ratio:.0f}")
print(f"thermal energy at {temperature:.0f} K: {kT*1e3:.2f} meV")
print(f"thermal energy / attraction: {kT/abs(w_full):.0f}")
print(f"height where attraction equals thermal energy: {z_thermal:.2f} nm")
print(f"electronic permittivity: {eps_optical:.1f} (rough)")
print(f"far-law energy with it: {w_optical*1e6:.2f} micro-eV")
print(f"resistivity: {resistivity_ohm_cm:.0e} ohm cm (rough)")
print(f"dielectric relaxation time: {relax_time:.0f} s")
print(f"fully screened (metal) energy: {-coulomb/(4*z_nm)*1e6:.0f} micro-eV")
print(f"one stray charge at distance z: {coulomb/z_nm*1e3:.2f} meV")
print(f"bare field at surface below ion: {field_MV_cm:.2e} MV/cm")
print(f"breakdown field: {breakdown_MV_cm:.0f} MV/cm (rough)")
print(f"frame hole radius: {hole_radius_um:.0f} micrometre")
print(f"constant shift by infinitely thin grounded frame: {frame_shift*1e6:.2f} micro-eV")
print(f"force of infinitely thin frame / slab force: {frame_force/slab_force:.1e}")
print("all good")
```

Printed output:

```
Coulomb constant e^2/(4 pi eps0): 1.43996 eV nm
membrane thickness d: 5.0 nm (rough)
membrane permittivity eps: 7.0 (rough)
contrast b: 0.7500
eps*d: 35.0 nm; ion height z: 350.0 nm
factor (eps^2-1)/(16 eps): 0.42857
far-law energy: -25.189 micro-eV
full energy: -23.991 micro-eV
half-space law at same height: -771.4 micro-eV
half-space law / full energy: 32.2
first correction c*d/z: 5.10 percent
far law with first correction: -23.904 micro-eV
far law overshoot of full energy: 4.99 percent
in-plane share of far-law energy: 87.5 percent
far-law attractive force: 0.1439 micro-eV/nm
finite-element energy, 40 cells per d: -23.991 micro-eV
shift from 20 to 40 cells: 6.4e-06 percent
table: z/nm, full/meV, far law/meV, half-space/meV, exponent
      0.5 -5.0785e+02 -1.2343e+04 -5.3999e+02 1.059
      5.0 -3.4274e+01 -1.2343e+02 -5.3999e+01 1.338
     35.0 -1.7423e+00 -2.5189e+00 -7.7141e+00 1.718
    350.0 -2.3991e-02 -2.5189e-02 -7.7141e-01 1.953
   3500.0 -2.5061e-04 -2.5189e-04 -7.7141e-02 1.995
test slab eps 10000, z/d 20: full/metal 0.966
same test slab: far law / full energy 129
thermal energy at 300 K: 25.85 meV
thermal energy / attraction: 1078
height where attraction equals thermal energy: 6.15 nm
electronic permittivity: 4.0 (rough)
far-law energy with it: -13.78 micro-eV
resistivity: 1e+14 ohm cm (rough)
dielectric relaxation time: 62 s
fully screened (metal) energy: -1029 micro-eV
one stray charge at distance z: 4.11 meV
bare field at surface below ion: 1.18e-04 MV/cm
breakdown field: 10 MV/cm (rough)
frame hole radius: 50 micrometre
constant shift by infinitely thin grounded frame: -9.17 micro-eV
force of infinitely thin frame / slab force: 1.2e-05
all good
```
